# Image screening of a donor transition level near a metal gate: verification in Python

```python
# Result under test: an ideal metal gate raises the relaxed (+/0) level of a
# donor at distance d by e^2/(16 pi eps0 eps_s d), eps_s = static permittivity.
# Energies are near-gate minus deep-in-oxide values. Lengths nm, energies eV.
# eps_inf = electronic permittivity; k = in-plane wavevector in 1/nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm
EPS_S, EPS_INF, D = 20.0, 4.0, 1.0
TEMPERATURE = 300.0
H = 0.005                      # mesh step, nm
SITE = int(round(D / H))       # donor node


def image_formula(eps, distance):
    return COULOMB / (4 * eps * distance)


def site_response(k, left, right, ez, ep):
    """Potential at donor for a unit sheet source; left/right are the
    surface admittances of the media outside the mesh."""
    n = len(ez) + 1
    bands = np.zeros((3, n))
    cell = ez / H + 0.5 * H * k**2 * ep
    bands[1, :-1] += cell
    bands[1, 1:] += cell
    bands[1, 0] += left
    bands[1, -1] += right
    bands[0, 1:] = -ez / H
    bands[2, :-1] = -ez / H
    source = np.zeros(n)
    source[SITE] = 1.0
    return solve_banded((1, 1), bands, source)[SITE]


def poisson_energy(left, right, ez, ep, nodes=40):
    """Energy of a unit charge minus its energy in uniform oxide."""
    u, w = np.polynomial.laguerre.laggauss(nodes)
    z0, p0 = ez[SITE], ep[SITE]
    total = 0.0
    for ui, wi in zip(u, w):
        k = ui / (2 * D)
        bulk = np.sqrt(z0 * p0) * k
        near = site_response(k, left(k), right(k), ez, ep)
        deep = site_response(k, bulk, bulk, z0 + 0 * ez, p0 + 0 * ep)
        total += wi * np.exp(ui) * k * (near - deep) / (2 * D)
    # one half times e^2/eps0 times integral k dk/(2 pi)
    return 0.5 * 4 * np.pi * COULOMB * total / (2 * np.pi)


def ideal_gate(k):
    return 1e9


# Ideal gate: Poisson solution against the closed formula
uniform = np.full(2 * SITE, EPS_S)
oxide_end = lambda k: EPS_S * k
shift = image_formula(EPS_S, D)
e_plus = poisson_energy(ideal_gate, oxide_end, uniform, uniform)
assert abs(e_plus + shift) < 1e-3 * shift


# Work done against the Maxwell stress on the gate
def stress_force(z):
    eps0 = 1 / (4 * np.pi * COULOMB)

    def ring(t):
        r = z * t
        field = 2 * COULOMB * z / (EPS_S * (r**2 + z**2)**1.5)
        return 0.5 * eps0 * EPS_S * field**2 * 2 * np.pi * r * z
    return quad(ring, 0, np.inf)[0]


work = quad(stress_force, D, np.inf)[0]
assert abs(work - shift) < 1e-5 * shift


# Neutral donor: point charge +e and spherical electron shell
def neutral_energy(radius, offset):
    c, wc = np.polynomial.legendre.leggauss(12)
    phi = np.arange(24) * 2 * np.pi / 24
    cc, pp = np.meshgrid(c, phi, indexing="ij")
    s = np.sqrt(1 - cc**2)
    shell = np.stack([radius * s * np.cos(pp), radius * s * np.sin(pp),
                      D + offset + radius * cc], axis=-1).reshape(-1, 3)
    points = np.vstack([[0, 0, D], shell])
    charge = np.concatenate([[1.0], -np.repeat(wc / 48, 24)])
    mirror = points * np.array([1, 1, -1])
    dist = np.linalg.norm(points[:, None] - mirror[None], axis=-1)
    return -0.5 * COULOMB / EPS_S * charge @ (1 / dist) @ charge


RADIUS, OFFSET = 0.3, 0.1
e_neutral = neutral_energy(RADIUS, 0.0)
e_dipole = neutral_energy(RADIUS, OFFSET)
assert abs(e_neutral) < 1e-6 * shift
level_shift = e_neutral - e_plus
assert level_shift > 0 and abs(level_shift - shift) < 1e-3 * shift


# Explicit ionic polarization: minimize the energy, then freeze the lattice
def lattice_energies(k, z_left, z_right, step=0.05):
    n = int(round((z_right - z_left) / step))
    grad_z = (np.eye(n, n - 1) - np.eye(n, n - 1, k=-1)) / step
    grad = np.sqrt(step) * np.vstack([grad_z, k * np.eye(n - 1)])
    green = np.linalg.inv(EPS_INF * grad.T @ grad)
    source = np.zeros(n - 1)
    source[int(round((D - z_left) / step)) - 1] = 1.0
    chi = EPS_S - EPS_INF
    stiffness = grad @ green @ grad.T + np.eye(len(grad)) / chi
    p_plus = np.linalg.solve(stiffness, -grad @ green @ source)

    def energy(q, p):
        rho = q * source + grad.T @ p
        return 0.5 * rho @ green @ rho + p @ p / (2 * chi)
    return np.array([energy(1, p_plus), energy(0, p_plus),
                     energy(1, 0 * p_plus)])


for k in (1.0, 1.5):
    change = lattice_energies(k, 0.0, 7.0) - lattice_energies(k, -6.0, 7.0)
    unit = np.exp(-2 * k * D) / (4 * k)
    expected = -unit * np.array([1 / EPS_S, 1 / EPS_INF - 1 / EPS_S,
                                 1 / EPS_INF])
    assert np.allclose(change, expected, rtol=5e-3, atol=0)
    # vertical shifts in the plus and neutral geometries average to relaxed
    vertical_plus = change[1] - change[0]
    predicted = unit * (2 / EPS_S - 1 / EPS_INF)
    assert abs(vertical_plus - predicted) < 1e-2 * abs(predicted)
a_inf = image_formula(EPS_INF, D)
vert_plus, vert_neutral = 2 * shift - a_inf, a_inf

# Solver check on a plain dielectric interface
EPS_SIO2, EPS_SI = 3.9, 11.7
e_interface = poisson_energy(lambda k: EPS_SIO2 * k, oxide_end,
                             uniform, uniform)
contrast = (EPS_S - EPS_SIO2) / (EPS_S + EPS_SIO2)
assert abs(e_interface - contrast * shift) < 2e-3 * shift

# Anisotropic oxide: only the in-plane permittivity should enter
EPS_PLANE = 16.0
e_aniso = poisson_energy(ideal_gate, lambda k: np.sqrt(EPS_S * EPS_PLANE) * k,
                         uniform, np.full(2 * SITE, EPS_PLANE))
assert abs(e_aniso + image_formula(EPS_PLANE, D)) < 2e-3 * shift

# Gate metal with Thomas-Fermi screening length
SCREEN = 0.05


def real_gate(k):
    return np.sqrt(k**2 + 1 / SCREEN**2)


e_tf = poisson_energy(real_gate, oxide_end, uniform, uniform)
reflect = quad(lambda k: (EPS_S * k - real_gate(k)) / (EPS_S * k + real_gate(k))
               * np.exp(-2 * k * D), 0, np.inf)[0]
assert abs(e_tf - 0.5 * COULOMB / EPS_S * reflect) < 2e-3 * shift

# Thin stack: gate / 2 nm oxide / 1 nm SiO2 / undoped silicon
FILM, INTERLAYER = 2.0, 1.0
stack = np.concatenate([np.full(int(round(FILM / H)), EPS_S),
                        np.full(int(round(INTERLAYER / H)), EPS_SIO2)])
silicon = lambda k: EPS_SI * k
e_stack = poisson_energy(ideal_gate, silicon, stack, stack)
e_both = poisson_energy(real_gate, silicon, stack, stack)
for gate, value in ((ideal_gate, e_stack), (real_gate, e_both)):
    coarse = poisson_energy(gate, silicon, stack, stack, nodes=28)
    assert abs(coarse - value) < 5e-3 * shift

# Other scales for the same donor
FIELD_MV_CM = 1.0
field_shift = FIELD_MV_CM * 0.1 * D                   # 1 MV/cm = 0.1 V/nm
kt = const.k * TEMPERATURE / const.e
DEPTH, MASS = 2.0, 0.15
kappa = np.sqrt(2 * MASS * const.m_e * DEPTH * const.e) / const.hbar * 1e-9
tunnel = np.exp(-2 * kappa * D)


def show(label, value, unit, digits=2):
    print(f"{label}: {value:.{digits}f} {unit}")


print("INPUTS (rough values, hafnium-dioxide regime)")
show("static permittivity", EPS_S, "(relative)", 1)
show("electronic permittivity", EPS_INF, "(relative)", 1)
show("donor-gate distance", D, "nm", 1)
show("temperature", TEMPERATURE, "K", 0)
show("e^2/(4 pi eps0)", COULOMB, "eV nm", 5)
print("IDEAL GATE, THICK OXIDE")
show("induced potential at donor", -2e3 * shift, "mV")
show("plus-state energy change, formula", -1e3 * shift, "meV", 3)
show("plus-state energy change, Poisson", 1e3 * e_plus, "meV", 3)
show("work against gate stress", 1e3 * work, "meV", 3)
show("image force on donor", 1e3 * stress_force(D), "meV/nm")
show("shell radius of neutral test donor", RADIUS, "nm", 1)
print(f"spherical neutral energy change: {1e3 * e_neutral:.1e} meV")
show("relaxed (+/0) level shift", 1e3 * level_shift, "meV")
show("relaxed (2+/+) level shift", 3e3 * shift, "meV")
show("vertical shift, neutral geometry", 1e3 * vert_neutral, "meV")
show("vertical shift, plus geometry", 1e3 * vert_plus, "meV")
print("NEGLECTED EFFECTS")
show("gate screening length", SCREEN, "nm")
show("level shift with screened gate", -1e3 * e_tf, "meV")
show("oxide film thickness", FILM, "nm", 1)
show("SiO2 interlayer thickness", INTERLAYER, "nm", 1)
show("SiO2 permittivity", EPS_SIO2, "(relative)", 1)
show("silicon permittivity", EPS_SI, "(relative)", 1)
show("level shift in stack, ideal gate", -1e3 * e_stack, "meV")
show("level shift in stack, screened gate", -1e3 * e_both, "meV")
show("in-plane permittivity, anisotropic case", EPS_PLANE, "(relative)", 1)
show("level shift, anisotropic oxide", -1e3 * e_aniso, "meV")
show("off-centre electron displacement", OFFSET, "nm", 1)
show("neutral energy change, off-centre", 1e3 * e_dipole, "meV", 3)
show("oxide field", FIELD_MV_CM, "MV/cm", 1)
show("field shift relative to gate Fermi level", 1e3 * field_shift, "meV", 1)
show("thermal energy kT", 1e3 * kt, "meV")
show("spin-degeneracy offset kT ln 2", 1e3 * kt * np.log(2), "meV")
show("ionization factor exp(shift/kT)", np.exp(shift / kt), "(ratio)")
show("assumed donor depth", DEPTH, "eV", 1)
show("assumed tunnelling mass", MASS, "electron masses")
show("tunnelling decay constant", kappa, "1/nm")
show("tunnelling factor", tunnel, "(ratio)", 4)
show("crude tunnelling width, depth x factor", 1e3 * DEPTH * tunnel, "meV", 1)
print("all assertions hold")
```

Output:

```
INPUTS (rough values, hafnium-dioxide regime)
static permittivity: 20.0 (relative)
electronic permittivity: 4.0 (relative)
donor-gate distance: 1.0 nm
temperature: 300 K
e^2/(4 pi eps0): 1.43996 eV nm
IDEAL GATE, THICK OXIDE
induced potential at donor: -36.00 mV
plus-state energy change, formula: -18.000 meV
plus-state energy change, Poisson: -18.000 meV
work against gate stress: 18.000 meV
image force on donor: 18.00 meV/nm
shell radius of neutral test donor: 0.3 nm
spherical neutral energy change: -8.4e-15 meV
relaxed (+/0) level shift: 18.00 meV
relaxed (2+/+) level shift: 54.00 meV
vertical shift, neutral geometry: 90.00 meV
vertical shift, plus geometry: -54.00 meV
NEGLECTED EFFECTS
gate screening length: 0.05 nm
level shift with screened gate: 8.02 meV
oxide film thickness: 2.0 nm
SiO2 interlayer thickness: 1.0 nm
SiO2 permittivity: 3.9 (relative)
silicon permittivity: 11.7 (relative)
level shift in stack, ideal gate: 14.58 meV
level shift in stack, screened gate: 2.52 meV
in-plane permittivity, anisotropic case: 16.0 (relative)
level shift, anisotropic oxide: 22.50 meV
off-centre electron displacement: 0.1 nm
neutral energy change, off-centre: -0.078 meV
oxide field: 1.0 MV/cm
field shift relative to gate Fermi level: 100.0 meV
thermal energy kT: 25.85 meV
spin-degeneracy offset kT ln 2: 17.92 meV
ionization factor exp(shift/kT): 2.01 (ratio)
assumed donor depth: 2.0 eV
assumed tunnelling mass: 0.15 electron masses
tunnelling decay constant: 2.81 1/nm
tunnelling factor: 0.0037 (ratio)
crude tunnelling width, depth x factor: 7.3 meV
all assertions hold
```
